# Do plane waves have Pulay terms? Atomic forces versus cell stress: verification in Python

```python
"""Plane waves: exact atomic forces, but a Pulay stress when the cell changes.

Result under test, for a cubic cell of edge a and volume V = a^3:
    P_set - P_cut = (2/3) (Ecut/V) dE/dEcut
P_set: pressure -dE/dV with the integer labels of the plane waves frozen
       (this is what the analytic Hellmann-Feynman stress gives).
P_cut: pressure from the smoothed energy at constant cutoff Ecut.
Model: one Gaussian well per cell, two independent electrons in the lowest
band, and a Morse bond to each nearest neighbour (three bonds per cell).
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
P_UNIT = HARTREE / BOHR**3            # atomic unit of pressure in eV/A^3
GPA = const.e * 1e30 / 1e9            # 1 eV/A^3 in GPa
F_UNIT = HARTREE / BOHR               # atomic unit of force in eV/A

DEPTH, WIDTH = 100.0 / HARTREE, 0.5 / BOHR
BOND_D, BOND_BETA, BOND_A = 1.0 / HARTREE, 1.5 * BOHR, 3.5 / BOHR
ECUT, ECUT_REF, ECUT_CHECK = (e / HARTREE for e in (200.0, 400.0, 480.0))
A0 = 3.5 / BOHR
# Shifted 4x4x4 mesh reduced by cubic symmetry (reduced coordinates).
KPOINTS = np.array([[1, 1, 1], [1, 1, 3], [1, 3, 3], [3, 3, 3]]) / 8.0
WEIGHTS = np.array([1, 3, 3, 1]) / 8.0


def plane_waves(k, a, ecut):
    """Integer labels n with |2 pi (n+k)/a|^2 / 2 <= ecut."""
    m = int(a * np.sqrt(2 * ecut) / (2 * np.pi)) + 2
    r = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(r, r, r, indexing="ij"), -1).reshape(-1, 3)
    kinetic = 0.5 * (2 * np.pi / a)**2 * np.sum((n + k)**2, axis=1)
    return n[kinetic <= ecut].astype(float)


def make_basis(a, ecut):
    return [plane_waves(k, a, ecut) for k in KPOINTS]


def same_basis(b1, b2):
    return all(np.array_equal(x, y) for x, y in zip(b1, b2))


def matrices(n, k, a):
    """Kinetic diagonal, squared momentum transfer, one-well potential."""
    kinetic = 0.5 * (2 * np.pi / a)**2 * np.sum((n + k)**2, axis=1)
    norm = np.sum(n**2, axis=1)
    q2 = (2 * np.pi / a)**2 * (norm[:, None] + norm[None, :] - 2 * n @ n.T)
    well = -DEPTH * (2 * np.pi)**1.5 * WIDTH**3 / a**3
    return kinetic, q2, well * np.exp(-0.5 * WIDTH**2 * q2)


def electrons(a, basis):
    """Electronic energy and Hellmann-Feynman pressure for frozen labels."""
    energy, slope = 0.0, 0.0
    for k, w, n in zip(KPOINTS, WEIGHTS, basis):
        kinetic, q2, pot = matrices(n, k, a)
        val, vec = eigh(pot + np.diag(kinetic), subset_by_index=[0, 0])
        c = vec[:, 0]
        energy += 2 * w * val[0]
        d_pot = (WIDTH**2 * q2 - 3) * pot
        slope += 2 * w * (c @ d_pot @ c - 2 * np.sum(c**2 * kinetic))
    return energy, -slope / (3 * a**3)


def bond_energy(a):
    return 3 * BOND_D * ((1 - np.exp(-BOND_BETA * (a - BOND_A)))**2 - 1)


def bond_pressure(a):
    x = np.exp(-BOND_BETA * (a - BOND_A))
    return -6 * BOND_D * BOND_BETA * x * (1 - x) / (3 * a**2)


def pressure(a, basis):
    return electrons(a, basis)[1] + bond_pressure(a)


def relax(basis):
    """Cell edge of zero pressure with the plane-wave labels frozen."""
    return brentq(lambda a: pressure(a, basis), 3.0 / BOHR, 4.0 / BOHR,
                  xtol=1e-7)


def restart_chain(a):
    """Relax, rebuild the basis, repeat until the basis reproduces itself."""
    history = []
    for _ in range(12):
        basis = make_basis(a, ECUT)
        history.append((a, pressure(a, basis)))
        a = relax(basis)
        fresh = make_basis(a, ECUT)
        if same_basis(basis, fresh):
            history.append((a, pressure(a, fresh)))
            return history
    raise AssertionError("restarts did not reach a self-reproducing basis")


def two_wells(x, n, k, a):
    """Energy and x-force on a second well at (x,0,0); first at origin."""
    kinetic, _, pot = matrices(n, k, a)
    qx = 2 * np.pi / a * (n[:, None, 0] - n[None, :, 0])
    phase = np.exp(-1j * qx * x)
    val, vec = eigh(pot * (1 + phase) + np.diag(kinetic),
                    subset_by_index=[0, 0])
    c = vec[:, 0]
    return 2 * val[0], -2 * np.real(c.conj() @ (-1j * qx * pot * phase) @ c)


# Atomic force: analytic value against the slope of the unconverged energy.
x_well, dx, k1 = 1.5 / BOHR, 1e-3, KPOINTS[0]
n_low = plane_waves(k1, A0, ECUT)
e_low, force = two_wells(x_well, n_low, k1, A0)
force_fd = -(two_wells(x_well + dx, n_low, k1, A0)[0]
             - two_wells(x_well - dx, n_low, k1, A0)[0]) / (2 * dx)
e_high, force_high = two_wells(x_well, plane_waves(k1, A0, ECUT_REF), k1, A0)
assert abs(force) > 1e-3
assert abs(force - force_fd) < 5e-6      # finite-difference truncation
assert (e_low - e_high) * HARTREE > 0.02  # energy really is unconverged

# Pressure: analytic value against the slope with frozen labels. The same
# labels are selected afresh at both cells, so no staircase jump is crossed.
basis0 = make_basis(A0, ECUT)
e0, p0 = electrons(A0, basis0)
p0 += bond_pressure(A0)
h = 1e-5
total = []
for a in (A0 * (1 + h), A0 * (1 - h)):
    fresh = make_basis(a, ECUT)
    assert same_basis(fresh, basis0)
    total.append(electrons(a, fresh)[0] + bond_energy(a))
p0_fd = -(total[0] - total[1]) / (A0**3 * ((1 + h)**3 - (1 - h)**3))
assert abs(p0 - p0_fd) < 1e-8

# Smoothed slopes: cubic fits average over the jumps of the staircase.
strain = np.linspace(-0.1, 0.1, 41)      # ln(a/A0)
scan = np.array([electrons(A0 * np.exp(x), make_basis(A0 * np.exp(x), ECUT))
                 for x in strain])
e_cut_scan = np.array([electrons(A0, make_basis(A0, ECUT * np.exp(2 * x)))[0]
                       for x in strain])
fit_e = np.polyfit(strain, scan[:, 0], 3)
fit_p = np.polyfit(strain, scan[:, 1], 3)
fit_c = np.polyfit(2 * strain, e_cut_scan, 3)
volume0 = A0**3
p_set = fit_p[-1] + bond_pressure(A0)
p_cut = -fit_e[-2] / (3 * volume0) + bond_pressure(A0)
de_dlncut = fit_c[-2]
p_pulay = 2 * de_dlncut / (3 * volume0)
assert p_pulay < 0
# Ten per cent allows for the remaining ripple of the finite k-mesh.
assert abs((p_set - p_cut) - p_pulay) < 0.10 * abs(p_pulay)

# Relaxation and restarts from an expanded and from a compressed cell.
chain_big = restart_chain(3.8 / BOHR)
chain_small = restart_chain(3.2 / BOHR)
assert chain_big[1][1] < 0 < chain_small[1][1]
for chain in (chain_big, chain_small):
    assert abs(chain[-1][1]) < 1e-3 * abs(chain[1][1])
a_end_big, a_end_small = chain_big[-1][0], chain_small[-1][0]
assert abs(a_end_big - a_end_small) * BOHR < 0.01


def top_kinetic(a, basis):
    """Highest kinetic energy of the frozen labels in the cell a."""
    return max(matrices(n, k, a)[0].max() for k, n in zip(KPOINTS, basis))


effective = []
for chain in (chain_big, chain_small):
    a_start, a_first = chain[0][0], chain[1][0]
    top = top_kinetic(a_first, make_basis(a_start, ECUT))
    scaled = ECUT * (a_start / a_first)**2
    assert 0.97 * scaled < top <= scaled * (1 + 1e-12)
    effective.append((scaled, top))

# Constant-cutoff minimum, Pulay-corrected relaxation, converged reference.
bracket = (3.3 / BOHR, 3.7 / BOHR)
a_cut = brentq(lambda a: -np.polyval(np.polyder(fit_e), np.log(a / A0))
               / (3 * a**3) + bond_pressure(a), *bracket)
a_corrected = brentq(lambda a: np.polyval(fit_p, np.log(a / A0))
                     + bond_pressure(a) - p_pulay * volume0 / a**3, *bracket)
basis_ref = make_basis(A0, ECUT_REF)
a_ref = relax(basis_ref)
e_ref = electrons(A0, basis_ref)[0]
e_check = electrons(A0, make_basis(A0, ECUT_CHECK))[0]
assert 0 <= e_ref - e_check < 0.02 * (e0 - e_ref)
for a_end in (a_end_big, a_end_small):
    assert a_end < a_cut
    assert abs(a_cut - a_ref) < 0.3 * abs(a_end - a_ref)
    assert abs(a_corrected - a_cut) < 0.2 * abs(a_end - a_cut)

print(f"Well depth {DEPTH*HARTREE:.1f} eV, width {WIDTH*BOHR:.2f} A")
print(f"Bond depth {BOND_D*HARTREE:.1f} eV, length {BOND_A*BOHR:.2f} A")
print(f"Bond decay constant {BOND_BETA/BOHR:.2f} 1/A")
print(f"Working cutoff {ECUT*HARTREE:.0f} eV")
print(f"Reference cutoff {ECUT_REF*HARTREE:.0f} eV")
print(f"Check cutoff {ECUT_CHECK*HARTREE:.0f} eV")
print("Plane waves per k-point at 3.5 A, working:", [len(n) for n in basis0])
print("Same, reference cutoff:", [len(n) for n in basis_ref])
print("-- Atomic force, two wells in a 3.5 A cell, one k-point")
print(f"Position of second well {x_well*BOHR:.2f} A")
print(f"Energy error at working cutoff {(e_low-e_high)*HARTREE:.4f} eV")
print(f"Analytic force {force*F_UNIT:.5f} eV/A")
print(f"Finite-difference force {force_fd*F_UNIT:.5f} eV/A")
print(f"Force at reference cutoff {force_high*F_UNIT:.5f} eV/A")
print("-- Pressure at 3.5 A, one well per cell")
print(f"Electronic energy, working cutoff {e0*HARTREE:.4f} eV")
print(f"Electronic energy, reference cutoff {e_ref*HARTREE:.4f} eV")
print(f"Energy drop, reference to check {(e_ref-e_check)*HARTREE:.6f} eV")
print(f"Analytic pressure {p0*P_UNIT:.6f} eV/A^3")
print(f"Frozen-label finite difference {p0_fd*P_UNIT:.6f} eV/A^3")
print(f"Smoothed P_set {p_set*P_UNIT:.5f} eV/A^3")
print(f"Smoothed P_cut {p_cut*P_UNIT:.5f} eV/A^3")
print(f"P_set - P_cut {(p_set-p_cut)*P_UNIT:.5f} eV/A^3")
print(f"dE/d ln Ecut {de_dlncut*HARTREE:.4f} eV")
print(f"Pulay pressure from cutoff slope {p_pulay*P_UNIT:.5f} eV/A^3")
print(f"Pulay pressure converted {p_pulay*P_UNIT*GPA:.2f} GPa")
for name, chain, eff in (("expanded", chain_big, effective[0]),
                         ("compressed", chain_small, effective[1])):
    print(f"-- Restarts from the {name} cell: edge, fresh-basis pressure")
    for i, (a, p) in enumerate(chain):
        print(f"Cell {i}: {a*BOHR:.4f} A, {p*P_UNIT + 0.0:.6f} eV/A^3")
    print(f"Effective cutoff after first relaxation {eff[0]*HARTREE:.1f} eV")
    print(f"Highest kinetic energy in that set {eff[1]*HARTREE:.1f} eV")
print("-- Final cell edges")
print(f"Restarts from expanded cell {a_end_big*BOHR:.4f} A")
print(f"Restarts from compressed cell {a_end_small*BOHR:.4f} A")
print(f"Constant-cutoff energy minimum {a_cut*BOHR:.4f} A")
print(f"Pulay-corrected relaxation {a_corrected*BOHR:.4f} A")
print(f"Reference cutoff {a_ref*BOHR:.4f} A")
print("ALL CHECKS PASSED")
```

Printed output:

```
Well depth 100.0 eV, width 0.50 A
Bond depth 1.0 eV, length 3.50 A
Bond decay constant 1.50 1/A
Working cutoff 200 eV
Reference cutoff 400 eV
Check cutoff 480 eV
Plane waves per k-point at 3.5 A, working: [263, 276, 274, 286]
Same, reference cutoff: [772, 784, 780, 774]
-- Atomic force, two wells in a 3.5 A cell, one k-point
Position of second well 1.50 A
Energy error at working cutoff 0.2329 eV
Analytic force -39.12218 eV/A
Finite-difference force -39.12218 eV/A
Force at reference cutoff -39.07412 eV/A
-- Pressure at 3.5 A, one well per cell
Electronic energy, working cutoff -64.6636 eV
Electronic energy, reference cutoff -64.9537 eV
Energy drop, reference to check 0.001832 eV
Analytic pressure -0.023698 eV/A^3
Frozen-label finite difference -0.023698 eV/A^3
Smoothed P_set -0.02356 eV/A^3
Smoothed P_cut -0.00005 eV/A^3
P_set - P_cut -0.02351 eV/A^3
dE/d ln Ecut -1.5087 eV
Pulay pressure from cutoff slope -0.02346 eV/A^3
Pulay pressure converted -3.76 GPa
-- Restarts from the expanded cell: edge, fresh-basis pressure
Cell 0: 3.8000 A, -0.066540 eV/A^3
Cell 1: 3.4738 A, -0.013672 eV/A^3
Cell 2: 3.4463 A, -0.002478 eV/A^3
Cell 3: 3.4417 A, 0.000000 eV/A^3
Effective cutoff after first relaxation 239.3 eV
Highest kinetic energy in that set 239.0 eV
-- Restarts from the compressed cell: edge, fresh-basis pressure
Cell 0: 3.2000 A, 0.229559 eV/A^3
Cell 1: 3.4095 A, 0.017783 eV/A^3
Cell 2: 3.4393 A, 0.001283 eV/A^3
Cell 3: 3.4417 A, 0.000000 eV/A^3
Effective cutoff after first relaxation 176.2 eV
Highest kinetic energy in that set 175.3 eV
-- Final cell edges
Restarts from expanded cell 3.4417 A
Restarts from compressed cell 3.4417 A
Constant-cutoff energy minimum 3.4999 A
Pulay-corrected relaxation 3.4997 A
Reference cutoff 3.4990 A
ALL CHECKS PASSED
```
